Does a good short-stress fit validate a ten-year threshold-drift extrapolation?

**Question**

I am characterising positive-bias threshold drift in a silicon-carbide MOSFET. The gate is held at constant bias and temperature, and I read the threshold four times per decade from 1 s to 1000 s, with about 5 mV of noise. A straight line in ln t fits well: R² is about 0.95 and the residuals pass a chi-square test. Extrapolated to ten years, the line gives roughly 270 mV with a standard error near 10 mV. My failure criterion is 300 mV. A colleague says that the fit proves nothing about ten years. With three decades of good data and such a small error bar, why not?

**Answer**

The fit supports the logarithmic law between 1 s and 1000 s, at your resolution. It does not show that the law continues for another five and a half decades. The error bar assumes that it does. A power law can produce the same data and reach about 500 mV at ten years. Here is how to construct one.

**Two laws, one window**

Take use conditions equal to stress conditions, so that no acceleration model enters, and let the drift be read under bias, without recovery. Call the window ends t1 and t2, and define

t_m = √(t1 t2), x = ln(t/t_m), L = ½ ln(t2/t1).

The window is then −L ≤ x ≤ L. For yours, t_m = 31.6 s and L = 3.454. Ten years is x = 16.12.

The two candidate drifts are

P(t) = C (t/t_m)ⁿ = C exp(nx)

G(t) = b ln(1 + t/τ).

Each has two parameters and starts from zero. Splitting the logarithm gives

G = b ln(t/τ) + b ln(1 + τ/t) = a + bx + b ln(1 + τ/t), with a = b ln(t_m/τ).

The last term is at most bτ/t1 in the window, so for τ ≪ t1 the logarithmic law is the line a + bx.

Now choose the line closest to P, in the sense of the smallest maximum error. Let D(x) = C exp(nx) − a − bx. Since D is convex, look for a line with D = +E at both ends and D = −E at an interior minimum x*. No other line does better: it would have to lie above this one at both ends and below it at x*, but the difference of two lines cannot be positive, negative and positive again at three successive points.

Write u = nL and s = sinh(u)/u. Equal errors at the two ends give

C(eᵘ − e⁻ᵘ) = 2bL, so b = C sinh(u)/L = Cns.

At the minimum the derivative vanishes:

nC exp(nx*) = b, so exp(nx*) = s and x* = ln(s)/n.

The average of the two end errors, and the error at the minimum, are

C cosh u − a = E

Cs − a − Cs ln s = −E.

Adding and subtracting these equations gives

a = (C/2)[cosh u + s − s ln s]

E = (C/2)[cosh u − s + s ln s].

For small u, cosh u ≈ 1 + u²/2, s ≈ 1 + u²/6 and s ln s ≈ u²/6, so E ≈ Cu²/4. The misfit is second order in n, whereas the slope that you see is first order. That is why the two laws look alike over a short window.

Take C = 100 mV and n = 0.1. Then u = 0.3454, s = 1.0200, cosh u = 1.0602 and s ln s = 0.0202, so

b = 100 × 0.1 × 1.0200 = 10.2 mV per e-fold of time

a = 50 × (1.0602 + 1.0200 − 0.0202) = 103.0 mV

E = 50 × (1.0602 − 1.0200 + 0.0202) = 3.0 mV.

The time constant is τ = t_m exp(−a/b) = 1.3 ms, and the neglected term bτ/t1 is about 0.01 mV. The drifts are:

- 1 s: power 70.8 mV, logarithmic 67.8 mV
- 31.6 s: power 100.0 mV, logarithmic 103.0 mV
- 1000 s: power 141.3 mV, logarithmic 138.2 mV
- ten years: power 501 mV, logarithmic 267 mV

A disagreement of 3 mV has become one of 234 mV.

**Why the gap must grow**

A lower limit on this growth follows from the misfit E in the window and the positive third derivative of P. For x > L,

D(x) > E[2(x/L)² − 1].

To prove it, let h(x) be D(x) minus the right-hand side. Then h(±L) = 0 and h(x*) = −E − E[2(x*/L)² − 1] = −2E(x*/L)² < 0. Write

h(x) = (x² − L²) k(x).

Here k is the second divided difference of h on the points −L, L and x. For x < y,

k(y) − k(x) = (y − x) h‴(ξ)/6

for some intermediate ξ. This follows by passing a cubic through h at −L, L, x and y: the difference has four zeros, so by Rolle's theorem its third derivative has one. Since h‴ = Cn³ exp(nx) > 0, k increases. At x* both h and x² − L² are negative, so k(x*) > 0. Hence k, and with it h, is positive for every x > L.

At ten years the bracket is 2(16.12/3.454)² − 1 ≈ 42.6, so the gap must exceed 42.6 × 3.02 ≈ 129 mV. The actual 234 mV is larger because nx = 1.6 is not small, and the higher terms of the exponential add to the quadratic one.

The size of n decides whether this matters. With C still 100 mV and n = 0.01, E is 0.03 mV and the ten-year gap is about 1.3 mV, so the straight line predicts the ten-year drift as well as the power law does. That line is then only an empirical fit: written as b ln(1 + t/τ), it would need τ near 10⁻⁴² s. With n = 0.3, the best straight line misses by about 30 mV and your data would expose the curvature. The dangerous exponents lie between: too small to bend the short data visibly, yet large enough that n times the extrapolated log-time is of order one.

**The lifetime is more sensitive than the drift**

Setting each law equal to a criterion V_c and solving for time gives

t_P = t_m (V_c/C)^(1/n)

t_G = τ[exp(V_c/b) − 1].

For V_c = 300 mV, the power law gives 31.6 s × 3¹⁰ = 1.87 × 10⁶ s, or 22 days. The logarithmic law gives about 240 years. The ratio is about 4000, and the verdicts on a ten-year requirement are opposite. Both inversions are steep because the drift changes slowly with time: a modest voltage difference corresponds to a large factor in time.

**What your fit statistics say**

Suppose that the power law is true and the 13 readings carry independent Gaussian noise of σ = 5 mV. Fit a least-squares line, which differs slightly from the minimax line above. Even without noise it leaves a residual vector, whose length here is d = 7.5 mV. With noise, the sum of squared residuals divided by σ² follows a noncentral chi-square distribution with 13 − 2 = 11 degrees of freedom and noncentrality (d/σ)² = 2.25. The wrong law then passes a 5% test with probability 0.87. A correct law would pass with probability 0.95, so the test hardly separates them.

Comparing the two fits helps only somewhat. Treat the two families of curves as locally parallel, a distance d apart, and let ε be the noise component along the direction that separates them. The squared misfits differ by

S_log − S_pow ≈ (d + ε)² − ε² = d² + 2dε.

The logarithmic law therefore fits better when ε < −d/2, which has probability Φ(−d/2σ) = Φ(−0.75) = 0.23, where Φ is the standard normal distribution function. In 10,000 simulated data sets the fraction was also 0.23. Nearly one experiment in four would prefer the wrong law.

R² is no help either. Its median for the wrong law was 0.95 in those simulations. It compares the residuals with the total variation, which is mostly the slope that both laws share.

Now the error bar. The readings are symmetric about x = 0, so the fitted intercept and slope are uncorrelated, with variances σ²/N and σ²/Σxᵢ². The predicted value at x has standard error

σ_pred = σ √(1/N + x²/Σxᵢ²).

With Σxᵢ² = 60.3 this is 5 × √(0.077 + 4.31) = 10.5 mV at ten years. The mean prediction misses the power-law truth by 235 mV, or 22 standard errors. The formula is correct for its purpose, which is to propagate reading noise through a line assumed to be true. It contains no term for the line being the wrong law.

The converse also holds. If the logarithmic law is true and a power law is fitted to its noise-free readings, the result is C = 100.8 mV and n = 0.098, with no error above about 4 mV. It predicts 490 mV at ten years instead of 267 mV. Choosing the power law is pessimistic here, but it is no better validated.

**What the short data leave out**

Suppose that drift comes from independent traps, each filling at a constant rate 1/θ. Then

ΔV(t) = ∫ g(θ) [1 − exp(−t/θ)] d ln θ,

where g(θ) is the drift available per e-fold of capture time. Both laws have this form. For the logarithmic law take g = b exp(−τ/θ). With r = 1/θ,

dΔV/dt = b ∫₀^∞ exp[−(τ + t)r] dr = b/(τ + t),

which integrates from zero to b ln(1 + t/τ). For the power law take g = Kθⁿ with 0 < n < 1:

dΔV/dt = K ∫₀^∞ r⁻ⁿ exp(−tr) dr = K Γ(1 − n) tⁿ⁻¹.

This integrates to KΓ(1 − n)tⁿ/n, so K = nC/[Γ(1 − n) t_mⁿ].

Around θ = 31.6 s the two spectra are similar: 9.4 mV per e-fold for the power law and 10.2 for the logarithmic one. At θ = ten years they are 46.9 and 10.2. The spectra also differ for fast traps, but those contribute nearly the same total drift under both laws. The ten-year gap comes almost entirely from traps with θ above 1000 s, most of which a 1000 s stress barely fills.

The same picture shows that deciding between these two laws would not settle the matter. Add to the logarithmic law a separate trap group worth 300 mV with θ = 10⁷ s. At 1000 s it has contributed 300 × (1 − exp(−10⁻⁴)) = 0.03 mV. At ten years it has contributed essentially all 300 mV. No fit to your window could find it.

**How this compares with a real device**

The example corresponds to a 4H-SiC MOSFET with 50 nm of SiO₂, 20 V across the oxide and 423 K. These are rough values; the resulting 4 MV/cm is towards the high end for normal use, and about 0.4 of a rough breakdown field of 10 MV/cm. The drift amplitude and exponent are round model values, and real ones depend strongly on processing. In a real measurement, reading the threshold may interrupt the stress and allow some recovery. If traps emit as fast as they capture, a 1 ms readout delay removes about 35 mV from the power-law drift, nearly the same amount at every reading. The refitted line absorbs that constant, and the ten-year gap stays at 234 mV, although the time to reach a fixed criterion changes. A switched gate needs its own model.

Other omissions change the numbers more. Trapped charge lowers the field between itself and the channel; if the total drift varies as the cube of that field, a rough assumption, the refitted gap falls to 206 mV. At 348 K, with a rough activation energy of 0.1 eV for both amplitudes and no field feedback, it is 129 mV; both laws then stay below 300 mV at ten years (about 280 and 150 mV), so the verdicts no longer differ. Tunnelling could add drift. A triangular-barrier estimate, with a barrier of 2.7 eV counted from the Fermi level and an oxide mass of 0.42 electron masses, injects 3 × 10¹⁴ electrons per cm² in ten years. This is only a rough guide, because changing the barrier by 0.1 eV changes the number by a factor of about 13. The 2.7 eV is the conduction-band offset, so the estimate places the channel Fermi level at the SiC band edge; moving it by 0.1 eV changes the number by a similar factor. If a fraction of order 10⁻⁴ stayed trapped at the interface, it would add roughly 100 mV. During your 1000 s, complete capture would add about 2 mV by the same estimate, or about 30 mV if the barrier were 0.1 eV lower.

**What to do with the data**

First, extend the stress and treat the new readings as a test of a prediction already made. At 10⁵ s, about 28 hours, the two laws above predict 224 mV and 185 mV. The standard error of the extrapolated line there is 5.4 mV, or 7.3 mV when combined with the noise of one new reading, so a reading that follows the power law would stand out clearly from the line. The reverse test is weaker: the power-law prediction has a standard error near 11 mV, and if the logarithmic law is true, one new reading rejects the power law at the 5% level about nine times in ten. Refitting all 21 readings over five decades raises d to 32 mV, and the wrong logarithmic law then passes the 5% test with a probability below 1%.

Second, until you have such data, report the ten-year drift under each law that the data allow, and not one law with its statistical error. For this example that means about 270 mV with a standard error near 10 mV for the logarithmic law, and about 500 mV with a standard error near 50 mV for the power law. Together they do not establish compliance with a 300 mV limit. Even this range covers just the two laws considered. Narrowing it requires evidence about slow traps, from longer stress or from accelerated stress whose acceleration law has itself been tested. The numerical output below lists most of the values used here.

Computed results

```
Inputs: C = 100 mV, n = 0.1, window 1 to 1000 s
Noise 5 mV, criterion 300 mV, 423 K
Oxide 50 nm, oxide voltage 20 V
Window centre tm: 31.62 s
Half-width L: 3.454
Ten years: 3.1558e+08 s
x at ten years: 16.12
Line value a at tm: 103 mV
Log slope b per e-fold: 10.2 mV
Log time constant tau: 1.301 ms
Best-line error E: 3.022 mV
Small-u estimate of E: 2.982 mV
Time of largest negative error: 38.55 s
Max difference of the laws in window: 3.022 mV
t = 1 s: power 70.79 mV, log 67.79 mV
t = 31.62 s: power 100.00 mV, log 103.00 mV
t = 1000 s: power 141.25 mV, log 138.23 mV
t = 1e+05 s: power 223.87 mV, log 185.20 mV
t = 3.156e+08 s: power 501.08 mV, log 267.39 mV
Gap at ten years: 233.7 mV
Lower bound on gap: 128.6 mV
Power-law lifetime: 21.61 days
Log-law lifetime: 244.7 years
Lifetime ratio log/power: 4136
Trap spectrum at 31.62 s: power 9.36, log 10.20 mV per e-fold
Trap spectrum at 3.156e+08 s: power 46.89, log 10.20 mV per e-fold
Slow trap group: 300 mV, capture time 1e+07 s
Slow group drift at window end: 0.03 mV
Ten-year miss due to slow group: 299.9 mV
3 decades: 13 readings, residual norm d = 7.50 mV
3 decades: log fit passes 5% test with probability 0.873
3 decades: wrong law fits better: theory 0.227, simulated 0.23
5 decades: 21 readings, residual norm d = 32.22 mV
5 decades: log fit passes 5% test with probability 0.00675
5 decades: wrong law fits better: theory 0.000637, simulated 0.0008
Median R^2 of log fit, 3 decades: 0.952
Standard error of log fit at ten years: 10.47 mV
Actual miss of least-squares log fit: 235.4 mV
Miss in standard errors: 22.5
Reverse: fitted C = 100.78 mV, n = 0.0981
Reverse: max error at readings: 4.02 mV
Reverse: power fit at ten years: 490.1 mV
Readout delay: 1 ms
Delay loss, power law: 35.48 mV
Delay loss, log law: 5.815 mV
After delay and refit: E = 3.024 mV, gap = 233.7 mV
Field feedback lowers power law by 2.91 mV at 1000 s, 34.3 mV at 10 y
With feedback and refit: E = 2.843 mV, gap = 206.1 mV
At 348 K: amplitude factor 0.554, gap 129.4 mV
Oxide field 4.00 MV/cm, 0.40 of rough breakdown field
Barrier 2.7 eV, oxide mass 0.42 m0
Tunnel current density: 1.5e-13 A/cm2
Injected electrons: 9.7e+08 per cm2 in window, 3e+14 per cm2 in 10 y
Trapped electrons for power law at 10 y: 2.16e+11 per cm2
Captured fraction that adds 100 mV in 10 y: 0.00014
```
